# Centre-to-surface potential drop in a fully depleted silicon nanowire: verification in Python

```python
"""
Result under test: a fully depleted cylindrical wire has the potential drop
    drop = q N R^2 / (4 eps)     (axis minus surface, ionised donors)
q: elementary charge, N: donor density, R: radius, eps: permittivity.
Also tested: partial depletion, capacitance, oxide voltage, residual
electrons, random donor positions and confinement energy. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import exp1, i0e, j1, jn_zeros, k0e

q, hbar = const.e, const.hbar
R, N, T = 20e-9, 1e24, 300.0
eps_rel, ox_rel, t_ox = 11.7, 3.9, 5e-9
eps, eps_ox = eps_rel * const.epsilon_0, ox_rel * const.epsilon_0
VT = const.k * T / q
# Rough typical silicon inputs at room temperature
ni, Nc, binding_eV, mass_rel = 1e16, 2.8e25, 0.045, 0.19

drop = q * N * R**2 / (4 * eps)
field = q * N * R / (2 * eps)
slab_drop = q * N * R**2 / (2 * eps)
core = R / 2
partial = q*N/(4*eps) * (R**2 - core**2 - 2*core**2*np.log(R/core))
cap = 2 * np.pi * eps / np.log(R / core)
ox_voltage = q * N * R**2 * np.log(1 + t_ox / R) / (2 * eps_ox)

# Finite-volume Poisson equation; outermost face is held at zero potential.
cells = 2000
h = R / cells


def poisson(edge_cell=0, oxide_cells=0, power=1):
    """Potential per cell; power 1 is a cylinder, power 0 a slab."""
    count = cells + oxide_cells
    index = np.arange(count)
    radius, face = (index + 0.5) * h, (index + 1) * h
    permittivity = np.where(index < cells, eps, eps_ox)
    resistance = h / (2 * permittivity)
    resistance[:-1] += h / (2 * permittivity[1:])
    link = face**power / resistance
    charge = np.where((index >= edge_cell) & (index < cells), q * N, 0.0)
    bands = np.zeros((3, count))
    bands[0, 1:] = -link[:-1]
    bands[1] = link
    bands[1, 1:] += link[:-1]
    bands[2, :-1] = -link[:-1]
    return solve_banded((1, 1), bands, charge * radius**power * h)


wire_phi = poisson()
numeric_drop = wire_phi[0]
numeric_field = wire_phi[-1] / (h / 2)
assert abs(numeric_drop / drop - 1) < 1e-5
assert abs(numeric_field / field - 1) < 1e-3   # half-cell difference
assert abs(poisson(power=0)[0] / slab_drop - 1) < 1e-5
assert abs(poisson(cells // 2)[0] / partial - 1) < 1e-5
ox_cells = round(t_ox / h)
gate_numeric = poisson(oxide_cells=ox_cells)[0]
assert abs(gate_numeric / (drop + ox_voltage) - 1) < 1e-5

# Capacitance from its definition, by moving the depletion edge.
low, high = cells // 2 - 5, cells // 2 + 5
delta_charge = np.pi * q * N * ((high * h)**2 - (low * h)**2)
numeric_cap = delta_charge / (poisson(low)[0] - poisson(high)[0])
assert abs(numeric_cap / cap - 1) < 1e-3

# Mobile electrons: u = ln(n/N), x = r/R, v = x du/dx.
d = drop / VT


def electrons(log_axis):
    """Return drop/VT, surface u and mean electron density / N."""
    x0 = 1e-5
    start = [log_axis, -2 * d * x0**2 * (1 - np.exp(log_axis))]
    sol = solve_ivp(
        lambda x, y: [y[1] / x, -4 * d * x * (1 - np.exp(y[0]))],
        (x0, 1.0), start, method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    u, v = sol.y[:, -1]
    return log_axis - u, u, 1 + v / (2 * d)


Ein = np.log(d) + np.euler_gamma + exp1(d)
shortfall = d - electrons(np.log(0.01))[0]
# First-order formula: relative error is of the order of n_axis*Ein/N.
assert abs(shortfall / (0.01 * Ein) - 1) < 0.03
assert abs(electrons(-20.0)[0] / d - 1) < 1e-6
log_axis_edge = brentq(lambda u: electrons(u)[1] + d, -6.0, -1e-3)
edge_drop, edge_surface, edge_mean = electrons(log_axis_edge)
assert edge_drop < d and edge_mean > 0

# Random point donors inside a grounded cylinder, potential on its axis.
zeros = jn_zeros(0, 400)
S = np.sum(1 / (zeros**3 * j1(zeros)**2)) + 1 / (2*np.pi*400.25)
scatter = q / eps * np.sqrt(N * R * S / (4 * np.pi))

# Independent Green function: free charge minus induced-charge integral.
node, weight = np.polynomial.legendre.leggauss(400)
t_max = 40 ** (1 / 3)
t = t_max * (node + 1) / 2
k = t**3
k_weight = weight * t_max / 2 * 3 * t**2
kernel = k_weight * k0e(k) / i0e(k)
node, weight = np.polynomial.legendre.leggauss(40)
z_max = 5.0
corner = np.arctan(1 / z_max)
first_moment = second_moment = 0.0
for a, b in ((0.0, corner), (corner, np.pi / 2)):
    for theta, wt in zip(a + (b-a)*(node+1)/2, weight*(b-a)/2):
        s_max = min(z_max / np.cos(theta), 1 / np.sin(theta))
        s = s_max * (node + 1) / 2
        r, z = s * np.sin(theta), s * np.cos(theta)
        wave = i0e(np.outer(r, k)) * np.exp(np.outer(r - 2, k))
        induced = 2/np.pi * (wave * np.cos(np.outer(z, k))) @ kernel
        green = 1 / s - induced
        volume = 4*np.pi * s**2 * np.sin(theta) * wt * weight*s_max/2
        first_moment += np.sum(volume * green)
        second_moment += np.sum(volume * green**2)
mean_points = q * N * R**2 / eps * first_moment / (4 * np.pi)
scatter_points = q/eps * np.sqrt(N*R*second_moment) / (4*np.pi)
assert abs(mean_points / drop - 1) < 1e-3
assert abs(scatter_points / scatter - 1) < 2e-3

# Confinement in the parabolic electron well left by ionised donors.
mass = mass_rel * const.m_e
zero_point = hbar * np.sqrt(q**2 * N / (2 * eps * mass))
points = 1000
step = R / points
radius = (np.arange(points) + 0.5) * step
kinetic = hbar**2 / (2 * mass * step**2)
diagonal = 2 + q**2 * N * radius**2 / (4 * eps) / kinetic
off = -np.arange(1, points)*step / np.sqrt(radius[:-1]*radius[1:])
ground = kinetic * eigh_tridiagonal(
    diagonal, off, select="i", select_range=(0, 0))[0][0]
assert abs(ground / zero_point - 1) < 2e-3

# Sizes of other neglected effects, at one per cent axis density.
n_axis = 0.01 * N
occupied = 1 / (1 + Nc * np.exp(-binding_eV / VT) / (2 * n_axis))
surface_u = electrons(np.log(0.01))[1]
holes = ni**2 / (N * np.exp(surface_u))
inversion = 2 * VT * np.log(N / ni)
radius_limit = R * np.sqrt(inversion / drop)
assert inversion > drop and holes < 1e-6 * N


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Wire radius", R * 1e9, "nm")
show("Donor density", N / 1e6, "cm^-3")
show("Temperature", T, "K")
show("Silicon relative permittivity", eps_rel)
show("Elementary charge", q, "C", 7)
show("Silicon permittivity", eps, "F/m", 5)
show("Centre-to-surface drop, formula", drop, "V")
show("Centre-to-surface drop, Poisson solver", numeric_drop, "V")
show("Mean drop from point donors", mean_points, "V")
show("Surface field", field / 1e8, "MV/cm")
show("Slab drop, half-thickness equal to radius", slab_drop, "V")
show("Neutral core radius for partial depletion", core * 1e9, "nm")
show("Partial-depletion potential, sharp edge", partial, "V")
show("Partial-depletion capacitance, sharp edge", cap * 1e9, "fF/um")
show("Sharp-edge capacitance from finite difference", numeric_cap * 1e9, "fF/um")
show("Oxide thickness", t_ox * 1e9, "nm")
show("Oxide relative permittivity", ox_rel)
show("Oxide voltage magnitude at full depletion", ox_voltage, "V")
show("Gate shift magnitude from flat band, sharp edge", drop + ox_voltage, "V")
show("Thermal voltage", VT * 1e3, "mV")
show("Drop / thermal voltage", d)
show("Ein function at that ratio", Ein)
for fraction in (0.1, 0.01, 0.001):
    actual = electrons(np.log(fraction))[0] * VT
    show(f"Drop with axis density {fraction:g} N", actual, "V")
show("Shortfall at 0.01 N, integrated", shortfall * VT * 1e3, "mV", 3)
show("Shortfall at 0.01 N, formula", 0.01*Ein*VT*1e3, "mV", 3)
print("Case: surface below neutral potential by the ideal drop")
show("  Actual centre-to-surface drop", edge_drop * VT, "V")
show("  Axis electron density / N", np.exp(log_axis_edge), "", 3)
show("  Mean electron density / N", edge_mean, "", 3)
show("Donors per wire length", N * np.pi * R**2 * 1e-9, "nm^-1")
show("Bessel-zero sum S", S)
show("Random-donor rms axis potential", scatter * 1e3, "mV", 3)
show("Same rms from Green-function quadrature", scatter_points*1e3, "mV", 3)
show("Random-donor rms / drop", 100 * scatter / drop, "%", 3)
show("Intrinsic density, rough input", ni / 1e6, "cm^-3", 2)
show("Inversion bending, rough", inversion, "V", 2)
show("Radius where drop equals inversion bending, rough", radius_limit*1e9, "nm", 2)
show("Surface holes at axis density 0.01 N", holes/1e6, "cm^-3", 2)
show("Donor binding energy, rough input", binding_eV*1e3, "meV", 2)
show("Band density of states, rough input", Nc/1e6, "cm^-3", 2)
show("Occupied donors on axis at 0.01 N, ground level only", occupied*100, "%", 2)
show("Neutral density / band density of states", N / Nc, "", 2)
show("Transverse mass, rough input", mass_rel, "electron masses", 2)
show("Confinement energy, oscillator", zero_point/q*1e3, "meV", 3)
show("Confinement energy, diagonalisation", ground/q*1e3, "meV", 3)
print("all tests passed")
```

Running it gives:

```
Wire radius: 20 nm
Donor density: 1e+18 cm^-3
Temperature: 300 K
Silicon relative permittivity: 11.7
Elementary charge: 1.602177e-19 C
Silicon permittivity: 1.0359e-10 F/m
Centre-to-surface drop, formula: 0.1547 V
Centre-to-surface drop, Poisson solver: 0.1547 V
Mean drop from point donors: 0.1547 V
Surface field: 0.1547 MV/cm
Slab drop, half-thickness equal to radius: 0.3093 V
Neutral core radius for partial depletion: 10 nm
Partial-depletion potential, sharp edge: 0.06239 V
Partial-depletion capacitance, sharp edge: 0.9391 fF/um
Sharp-edge capacitance from finite difference: 0.9391 fF/um
Oxide thickness: 5 nm
Oxide relative permittivity: 3.9
Oxide voltage magnitude at full depletion: 0.2071 V
Gate shift magnitude from flat band, sharp edge: 0.3617 V
Thermal voltage: 25.85 mV
Drop / thermal voltage: 5.982
Ein function at that ratio: 2.366
Drop with axis density 0.1 N: 0.1483 V
Drop with axis density 0.01 N: 0.154 V
Drop with axis density 0.001 N: 0.1546 V
Shortfall at 0.01 N, integrated: 0.615 mV
Shortfall at 0.01 N, formula: 0.612 mV
Case: surface below neutral potential by the ideal drop
  Actual centre-to-surface drop: 0.1282 V
  Axis electron density / N: 0.359
  Mean electron density / N: 0.0805
Donors per wire length: 1.257 nm^-1
Bessel-zero sum S: 0.3876
Random-donor rms axis potential: 38.4 mV
Same rms from Green-function quadrature: 38.4 mV
Random-donor rms / drop: 24.8 %
Intrinsic density, rough input: 1e+10 cm^-3
Inversion bending, rough: 0.95 V
Radius where drop equals inversion bending, rough: 50 nm
Surface holes at axis density 0.01 N: 3.9e+06 cm^-3
Donor binding energy, rough input: 45 meV
Band density of states, rough input: 2.8e+19 cm^-3
Occupied donors on axis at 0.01 N, ground level only: 0.41 %
Neutral density / band density of states: 0.036
Transverse mass, rough input: 0.19 electron masses
Confinement energy, oscillator: 17.6 meV
Confinement energy, diagonalisation: 17.6 meV
all tests passed
```
